# Spin-pumping plateau of a tight-binding chain with a rotating end field: a program that tests the result

```python
# Result under test: a tight-binding chain whose end site carries an exchange
# field along a slowly rotating unit vector m carries, before the first return
# from its far end, the z spin current
#     I_z = (h_omega / 4 pi) sin(cone)^2 <Re g>,   g = 1 - r_up conj(r_dn),
# r_up, r_dn: reflection amplitudes for spin along and against m;
# < >: average with minus the energy derivative of the Fermi function.
# Chain: hopping -hop; end site: end_shift - exchange * m.sigma.
# Energies in eV, times in hbar/eV, lengths in sites unless a name says more.
# A spin current in eV is hbar times the rate of transfer of spin (unit hbar).
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

hop, end_shift, exchange, e_fermi = 1.0, 0.2, 0.6, -0.5
n_sites, site_nm = 240, 0.25
temperature, frequency, cone = 300.0, 10e9, np.radians(10.0)
kT = sc.k * temperature / sc.e
h_omega = sc.h * frequency / sc.e
fs = sc.hbar / sc.e * 1e15
eps_up, eps_dn = end_shift - exchange, end_shift + exchange


def fermi(energy):
    return expit(-(energy - e_fermi) / kT)


def reflection(energy, eps):
    z = np.exp(1j * np.arccos(-energy / (2 * hop)))
    return -(hop + eps / z) / (hop + eps * z)


def mixing(energy):
    return 1 - reflection(energy, eps_up) * np.conj(reflection(energy, eps_dn))


def thermal_mean(values, energies):
    weight = fermi(energies) * (1 - fermi(energies))
    return np.sum(weight * values) / np.sum(weight)


def any_frequency_current(quantum, angle):
    """Steady current from the spin-flip probability in the rotating frame."""
    half_width = 2 * hop - quantum / 2
    count = 8000
    de = 2 * half_width / count
    e = -half_width + de * (np.arange(count) + 0.5)
    k_up = np.arccos(-(e + quantum / 2) / (2 * hop))
    k_dn = np.arccos(-(e - quantum / 2) / (2 * hop))
    flip = -exchange * np.sin(angle)
    shift_z = exchange * np.cos(angle)
    a = e + quantum / 2 + hop * np.exp(1j * k_up) - end_shift + shift_z
    b = e - quantum / 2 + hop * np.exp(1j * k_dn) - end_shift - shift_z
    prob = 4 * hop**2 * np.sin(k_up) * np.sin(k_dn) * flip**2
    prob = prob / np.abs(a * b - flip**2) ** 2
    window = fermi(e - quantum / 2) - fermi(e + quantum / 2)
    return np.sum(prob * window) * de / (2 * np.pi)


def rotating_frame_current(quantum, angle, times, bond):
    """Current of the finite chain from its density matrix, no time steps."""
    chain = -hop * (np.eye(n_sites, k=1) + np.eye(n_sites, k=-1))
    h0 = np.kron(chain, np.eye(2))
    s, c = np.sin(angle), np.cos(angle)
    h0[:2, :2] += end_shift * np.eye(2) - exchange * np.array([[c, s], [s, -c]])
    e0, w0 = np.linalg.eigh(h0)
    rho = (w0 * fermi(e0)) @ w0.T
    sigma_z = np.kron(np.eye(n_sites), np.diag([1.0, -1.0]))
    er, wr = np.linalg.eigh(h0 - 0.5 * quantum * sigma_z)
    rho = (wr.T @ rho @ wr).astype(complex)
    result = []
    for time in times:
        phase = np.exp(-1j * er * time)
        left = wr[2 * bond - 2:2 * bond] * phase
        right = wr[2 * bond:2 * bond + 2] * phase
        pair = np.sum((right @ rho) * left.conj(), axis=1)
        result.append(hop * (pair[0].imag - pair[1].imag))
    return np.array(result)


# ---- adiabatic prediction
grid = e_fermi + kT * np.linspace(-20, 20, 4001)
g_fermi = mixing(e_fermi)
g_thermal = thermal_mean(mixing(grid).real, grid)
scale = h_omega * np.sin(cone) ** 2 / (4 * np.pi)
predicted = scale * g_thermal
assert abs(any_frequency_current(h_omega, cone) / predicted - 1) < 1e-4

# ---- starting orbitals: spin along or against m(0)
off = -hop * np.ones(n_sites - 1)
diag_up, diag_dn = np.zeros(n_sites), np.zeros(n_sites)
diag_up[0], diag_dn[0] = eps_up, eps_dn
lev_up, vec_up = eigh_tridiagonal(diag_up, off)
lev_dn, vec_dn = eigh_tridiagonal(diag_dn, off)
assert max(abs(lev_up).max(), abs(lev_dn).max()) < 2 * hop  # no bound state
spin_up = np.array([np.cos(cone / 2), np.sin(cone / 2)])
spin_dn = np.array([-np.sin(cone / 2), np.cos(cone / 2)])
levels = np.concatenate([lev_up, lev_dn])
amp = np.concatenate([vec_up[:, None, :] * spin_up[None, :, None],
                      vec_dn[:, None, :] * spin_dn[None, :, None]], axis=2)
kept = np.flatnonzero(fermi(levels) > 1e-12)
warm = fermi(levels[kept])
cold = (levels[kept] < e_fermi).astype(float)

# ---- Crank-Nicolson propagation of every kept orbital
dt, t_end, stride = 0.1, 440.0, 10
coef = np.zeros((2 * n_sites, kept.size), complex)
coef[kept, np.arange(kept.size)] = 1.0
damp = 1 / (1 + 0.5j * dt * levels)
free_step = (2 * damp - 1)[:, None]
end_amp = amp[0]
end_damp = end_amp * damp
end_green = end_damp @ end_amp.T
back = np.ascontiguousarray(2 * end_damp.T)
bonds = (5, 40)
times, warm_current, cold_current = [], [], []
for step in range(int(round(t_end / dt))):
    turn = np.expm1(1j * h_omega * (step + 0.5) * dt)
    change = -exchange * np.sin(cone) * np.array([[0, np.conj(turn)], [turn, 0]])
    kick = 0.5j * dt * change
    end_mid = np.linalg.solve(np.eye(2) + end_green @ kick, end_damp @ coef)
    coef *= free_step
    coef -= back @ (kick @ end_mid)
    if (step + 1) % stride == 0:
        row_warm, row_cold = [], []
        for bond in bonds:
            left, right = amp[bond - 1] @ coef, amp[bond] @ coef
            flow = hop * (left.conj() * right).imag
            row_warm.append((flow[0] - flow[1]) @ warm)
            row_cold.append((flow[0] - flow[1]) @ cold)
        times.append((step + 1) * dt)
        warm_current.append(row_warm)
        cold_current.append(row_cold)
times = np.array(times)
warm_current, cold_current = np.array(warm_current), np.array(cold_current)
norm_error = abs(coef.conj().T @ coef - np.eye(kept.size)).max()
assert norm_error < 1e-9

# ---- plateau before the first return
first = (times >= 60) & (times <= 200)
plateau, plateau_far = warm_current[first].mean(axis=0)
ripple = warm_current[first, 0].std() / plateau
assert abs(plateau / predicted - 1) < 0.01
assert abs(plateau_far / plateau - 1) < 0.01
assert ripple < 0.01

# ---- time stepping against the rotating-frame solution
reference = rotating_frame_current(h_omega, cone, times, bonds[0])
step_error = abs(warm_current[:, 0] - reference) / plateau
assert step_error[first].max() < 0.005
assert step_error.max() < 0.05

# ---- second plateau, after one return
second = (times >= 290) & (times <= 440)
second_ratio = warm_current[second, 0].mean() / plateau
g_grid = mixing(grid).real
second_theory = thermal_mean(g_grid * (3 - 2 * g_grid), grid) / g_thermal
assert abs(second_ratio - second_theory) < 0.03

# ---- sharp filling: drift caused by unequal mid-gap levels


def mid_gap(lev):
    return 0.5 * (lev[lev < e_fermi].max() + lev[lev >= e_fermi].min())


mu_split = mid_gap(lev_up) - mid_gap(lev_dn)
phase_gap = np.angle(1 - g_fermi)
drift_theory = mu_split * np.sin(phase_gap)
drift = np.polyfit(times[first], cold_current[first, 0] / scale, 1)[0]
assert abs(drift / drift_theory - 1) < 0.1

# ---- wide cone and fast rotation
sample = times[first]
wide = np.radians(60.0)
wide_ratio = rotating_frame_current(h_omega, wide, sample, 5).mean()
wide_ratio /= h_omega * np.sin(wide) ** 2 * g_thermal / (4 * np.pi)
assert abs(wide_ratio - 1) < 0.01
fast = []
for quantum in (0.1, 0.5, 1.0):
    adiabatic = quantum * np.sin(cone) ** 2 * g_thermal / (4 * np.pi)
    chain_value = rotating_frame_current(quantum, cone, sample, 5).mean()
    formula = any_frequency_current(quantum, cone)
    assert abs(chain_value / formula - 1) < 0.02
    fast.append((quantum, chain_value / adiabatic, formula / adiabatic))

# ---- size of what the model leaves out (material inputs are rough)
free_path_nm, spin_diffusion_nm = 40.0, 300.0
site_spin, exchange_integral = 1.0, 0.7
speed = 2 * hop * np.sin(np.arccos(-e_fermi / (2 * hop)))
path_start, path_end = speed * site_nm * 60, speed * site_nm * 200
hit_start = 1 - np.exp(-path_start / free_path_nm)
hit_end = 1 - np.exp(-path_end / free_path_nm)
flip_path_nm = 3 * spin_diffusion_nm**2 / free_path_nm
flip_end = 1 - np.exp(-path_end / flip_path_nm)
damping = g_thermal / (4 * np.pi * site_spin)
cone_loss = damping * h_omega * 200
enhancement = 1 / (1 - exchange_integral / (np.pi * speed)) - 1
q = (np.arange(400) + 0.5) * np.pi / 400
along = e_fermi + 2 * hop * (np.cos(q)[:, None] + np.cos(q)[None, :])
is_open = abs(along) < 2 * hop
g_cell = mixing(along[is_open]).real.sum() / along.size

print(f"hopping {hop} eV, end shift {end_shift} eV, exchange {exchange} eV")
print(f"Fermi energy {e_fermi} eV, sites {n_sites}, spacing {site_nm} nm")
print(f"chain length {n_sites * site_nm:.1f} nm")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"frequency {frequency / 1e9:.0f} GHz, quantum {h_omega:.4e} eV")
print(f"cone angle {np.degrees(cone):.0f} deg, sin^2 {np.sin(cone)**2:.5f}")
print(f"level spacing at Fermi energy {np.pi * speed / n_sites:.4f} eV")
print(f"Fermi speed {speed * site_nm / fs:.4f} nm/fs")
print(f"return to the magnet at Fermi speed {2 * n_sites / speed * fs:.1f} fs")
print(f"phase of r_up {np.angle(reflection(e_fermi, eps_up)):.4f} rad")
print(f"phase of r_dn {np.angle(reflection(e_fermi, eps_dn)):.4f} rad")
print(f"g at Fermi energy: Re {g_fermi.real:.4f}, Im {g_fermi.imag:.4f}")
print(f"thermal mean of Re g {g_thermal:.4f}")
print(f"orbitals propagated {kept.size}, below Fermi energy {int(cold.sum())}")
print(f"time step {dt * fs:.4f} fs, steps {int(round(t_end / dt))}")
print(f"largest orthonormality error {norm_error:.1e}")
print(f"plateau window {60 * fs:.1f} to {200 * fs:.1f} fs")
print(f"predicted spin current {predicted:.4e} eV")
print(f"plateau at bond 5  {plateau:.4e} eV")
print(f"plateau at bond 40 {plateau_far:.4e} eV")
print(f"plateau / prediction {plateau / predicted:.5f}")
print(f"relative ripple in window {ripple:.1e}")
print(f"spin pumped per turn {2 * np.pi * plateau / h_omega:.5f} hbar")
charge_pA = 2 * sc.e * plateau * sc.e / sc.hbar * 1e12
print(f"equivalent charge current 2e I/hbar {charge_pA:.2f} pA")
for t_show in (2, 5, 10, 20, 60, 120, 200, 240, 260, 300, 400):
    i = int(np.argmin(abs(times - t_show)))
    print(f"t {times[i] * fs:6.1f} fs: current/prediction: warm "
          f"{warm_current[i, 0] / predicted:.4f}, "
          f"sharp {cold_current[i, 0] / predicted:.4f}")
print(f"step error / plateau: window {step_error[first].max():.1e}, "
      f"whole run {step_error.max():.1e}")
print(f"second window {290 * fs:.1f} to {440 * fs:.1f} fs")
print(f"second/first plateau: run {second_ratio:.4f}, "
      f"theory {second_theory:.4f}")
print(f"sharp filling: mid-gap difference up-down {mu_split:.5f} eV")
print(f"sharp drift of 4 pi I/(h_omega sin^2): run {drift / fs:.5f}, "
      f"theory {drift_theory / fs:.5f} per fs")
print(f"60 deg cone: current / prediction {wide_ratio:.5f}")
for quantum, run_ratio, formula_ratio in fast:
    print(f"quantum {quantum} eV: current/adiabatic: chain {run_ratio:.4f}, "
          f"flip formula {formula_ratio:.4f}")
print(f"rough inputs: free path {free_path_nm:.0f} nm, "
      f"spin diffusion length {spin_diffusion_nm:.0f} nm")
print(f"rough inputs: site spin {site_spin:.0f} hbar, "
      f"exchange integral {exchange_integral} eV")
print(f"path at window start {path_start:.1f} nm, end {path_end:.1f} nm")
print(f"scattered by then: start {hit_start:.2f}, end {hit_end:.2f}")
print(f"spin relaxation path {flip_path_nm:.0f} nm, relaxed by end {flip_end:.4f}")
print(f"damping of a one-site magnet from Re g alone {damping:.4f}")
print(f"relative cone loss by window end {cone_loss:.1e}")
print(f"exchange enhancement of spin response {enhancement:.3f}")
print(f"cubic lead: open channels per cell {is_open.mean():.4f}")
print(f"cubic lead: Re g per cell {g_cell:.4f}, "
      f"per area {g_cell / site_nm**2:.2f} nm^-2")
print("finished without a failed check")
```

Printed output:

```
hopping 1.0 eV, end shift 0.2 eV, exchange 0.6 eV
Fermi energy -0.5 eV, sites 240, spacing 0.25 nm
chain length 60.0 nm
temperature 300 K, kT 0.02585 eV
frequency 10 GHz, quantum 4.1357e-05 eV
cone angle 10 deg, sin^2 0.03015
level spacing at Fermi energy 0.0253 eV
Fermi speed 0.7355 nm/fs
return to the magnet at Fermi speed 163.2 fs
phase of r_up -2.3288 rad
phase of r_dn 1.9952 rad
g at Fermi energy: Re 1.3787, Im -0.9255
thermal mean of Re g 1.3783
orbitals propagated 256, below Fermi energy 201
time step 0.0658 fs, steps 4400
largest orthonormality error 2.8e-12
plateau window 39.5 to 131.6 fs
predicted spin current 1.3678e-07 eV
plateau at bond 5  1.3687e-07 eV
plateau at bond 40 1.3687e-07 eV
plateau / prediction 1.00061
relative ripple in window 2.2e-05
spin pumped per turn 0.02079 hbar
equivalent charge current 2e I/hbar 66.63 pA
t    1.3 fs: current/prediction: warm 0.0385, sharp 0.0396
t    3.3 fs: current/prediction: warm 0.9732, sharp 1.0089
t    6.6 fs: current/prediction: warm 1.0001, sharp 1.0945
t   13.2 fs: current/prediction: warm 0.9985, sharp 1.2089
t   39.5 fs: current/prediction: warm 1.0006, sharp 1.6773
t   79.0 fs: current/prediction: warm 1.0006, sharp 2.3742
t  131.6 fs: current/prediction: warm 1.0006, sharp 3.2996
t  158.0 fs: current/prediction: warm 1.0439, sharp 3.8251
t  171.1 fs: current/prediction: warm 0.1844, sharp 2.8500
t  197.5 fs: current/prediction: warm 0.2279, sharp 2.0616
t  263.3 fs: current/prediction: warm 0.2224, sharp -0.0038
step error / plateau: window 6.9e-04, whole run 1.4e-02
second window 190.9 to 289.6 fs
second/first plateau: run 0.2242, theory 0.2430
sharp filling: mid-gap difference up-down 0.01739 eV
sharp drift of 4 pi I/(h_omega sin^2): run 0.02427, theory 0.02445 per fs
60 deg cone: current / prediction 0.99999
quantum 0.1 eV: current/adiabatic: chain 0.9605, flip formula 0.9605
quantum 0.5 eV: current/adiabatic: chain 0.8088, flip formula 0.8088
quantum 1.0 eV: current/adiabatic: chain 0.6290, flip formula 0.6290
rough inputs: free path 40 nm, spin diffusion length 300 nm
rough inputs: site spin 1 hbar, exchange integral 0.7 eV
path at window start 29.0 nm, end 96.8 nm
scattered by then: start 0.52, end 0.91
spin relaxation path 6750 nm, relaxed by end 0.0142
damping of a one-site magnet from Re g alone 0.1097
relative cone loss by window end 9.1e-04
exchange enhancement of spin response 0.130
cubic lead: open channels per cell 0.6247
cubic lead: Re g per cell 0.8156, per area 13.05 nm^-2
finished without a failed check
```
